# The Tunnel Conductance Parabola and the Asymmetry of a Trapezoidal Barrier: a program that tests the result

```python
"""
Result under test: low-bias conductance of a trapezoidal tunnel barrier (WKB),
  G(V)/G(0) = 1 - A*Delta/(16 phi^1.5) u + 9 A^2/(128 phi) u^2,   u = eV,
with its minimum at u = 2 Delta/(3 S), or 2 Delta/(3 (S+3)) at next order.
  phi1, phi2 : barrier heights at electrodes 1 and 2 (eV), zero bias
  phi, Delta : mean height and difference phi2 - phi1 (eV)
  d          : thickness (nm);  K = 2 d sqrt(2 m)/hbar (eV^-1/2)
  S          : K sqrt(phi), the zero-bias action;  A = 2 K/3
V > 0 lowers the Fermi level of electrode 2.  Energies are measured from the
Fermi level of electrode 1.  t is the transverse energy with the barrier mass.
Currents are in A/cm^2 and conductances in S/cm^2.
"""
import numpy as np
from numpy.polynomial.chebyshev import Chebyshev
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma, expit, expn

MASS = 0.4                      # barrier mass / electron mass
WAVE = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9   # nm^-1 eV^-1/2
PREF = (sc.e * MASS * sc.m_e / (2 * np.pi**2 * sc.hbar**3)
        * sc.e**2 * 1e-4)       # A cm^-2 eV^-2
GAP = 6.5                       # oxide gap for the two-band estimate, eV
EPS = 3.0                       # fast relative permittivity for image force
xz, wz = np.polynomial.legendre.leggauss(24)
xe, we = np.polynomial.legendre.leggauss(16)
xt, wt = np.polynomial.legendre.leggauss(44)
xf, wf = np.polynomial.legendre.leggauss(240)


def k_factor(d):
    return 2 * d * WAVE * np.sqrt(MASS)


def height(z, E, t, u, jun):
    """Local barrier above the normal energy at fractional depth z."""
    return jun[0] + (jun[1] - jun[0] - u) * z - E + t


def wkb(E, t, u, jun):
    z = (xz + 1) / 2
    h = height(z, E[..., None], t[..., None], u[..., None], jun)
    return np.exp(-k_factor(jun[2]) * np.sum(wz / 2 * np.sqrt(h), axis=-1))


def franz(E, t, u, jun):
    """Two-band dispersion: the decay depends on depth below the band edge."""
    z = (xz + 1) / 2
    h = height(z, E[..., None], 0.0, u[..., None], jun)
    q = h * (1 - h / GAP) + t[..., None]
    return np.exp(-k_factor(jun[2]) * np.sum(wz / 2 * np.sqrt(q), axis=-1))


def image_energy(z, d):
    """Image energy (eV) between two perfect metals, summed over all images."""
    unit = sc.e / (8 * np.pi * sc.epsilon_0 * EPS * d * 1e-9)
    return unit * (np.euler_gamma + (digamma(z) + digamma(1 - z)) / 2)


def wkb_image(E, t, u, jun):
    E, t, u = np.broadcast_arrays(E, t, u)

    def full(z, E, t, u):
        return height(z, E, t, u, jun) + image_energy(z, jun[2])

    ends = []
    for outer in (1e-6, 1 - 1e-6):      # bisection for both turning points
        out, inn = np.full(E.shape, outer), np.full(E.shape, 0.5)
        for _ in range(42):
            mid = (out + inn) / 2
            inside = full(mid, E, t, u) > 0
            inn = np.where(inside, mid, inn)
            out = np.where(inside, out, mid)
        ends.append((out + inn) / 2)
    centre, half = (ends[0] + ends[1]) / 2, (ends[1] - ends[0]) / 2
    total = np.zeros(E.shape)
    for x, w in zip(xz, wz):
        a = np.pi * x / 2
        h = full(centre + half * np.sin(a), E, t, u)
        total += (w * np.pi / 2 * half * np.cos(a)
                  * np.sqrt(np.maximum(h, 0)))
    return np.exp(-k_factor(jun[2]) * total)


def velocities(E, t, u, fermi):
    """Electrode normal velocities (scaled), free electron mass."""
    return (WAVE * np.sqrt(fermi[0] + E - t * MASS),
            WAVE * np.sqrt(fermi[1] + E + u - t * MASS))


def abrupt(fermi, slices=160):
    """Transmission with sharp interfaces, by wave matching."""
    def trans(E, t, u, jun):
        E, t, u = np.broadcast_arrays(E, t, u)
        a, b = np.ones(E.shape), np.zeros(E.shape)
        c, f = np.zeros(E.shape), np.ones(E.shape)
        for n in range(slices):
            h = height((n + 0.5) / slices, E, t, u, jun)
            kap = WAVE * np.sqrt(MASS * h)
            w = kap / MASS
            ch = np.cosh(kap * jun[2] / slices)
            sh = np.sinh(kap * jun[2] / slices)
            a, b, c, f = (ch * a + sh / w * c, ch * b + sh / w * f,
                          w * sh * a + ch * c, w * sh * b + ch * f)
        v1, v2 = velocities(E, t, u, fermi)
        return 4 * v1 * v2 / ((v1 * f + v2 * a)**2 + (c - v1 * v2 * b)**2)
    return trans


def interface_wkb(fermi):
    """WKB exponential times one matching factor for each interface."""
    def trans(E, t, u, jun):
        v1, v2 = velocities(E, t, u, fermi)
        w1 = WAVE * np.sqrt(height(0, E, t, u, jun) / MASS)
        w2 = WAVE * np.sqrt(height(1, E, t, u, jun) / MASS)
        factor = (16 * v1 * v2 * w1 * w2
                  / ((v1**2 + w1**2) * (v2**2 + w2**2)))
        return factor * wkb(E, t, u, jun)
    return trans


def current(u, jun, trans=wkb, kT=0.0):
    """Definition: sum over total energy and transverse energy."""
    u = np.atleast_1d(u).astype(float)[:, None, None]
    root = np.sqrt((jun[0] + jun[1]) / 2)
    t_max = (root + 30 / k_factor(jun[2]))**2 - root**2
    t = (t_max * (xt + 1) / 2)[None, None, :]
    if kT > 0:
        E = xf[None, :, None] + 0 * u
        weight = wf[None, :, None] * (expit(-E / kT) - expit(-(E + u) / kT))
    else:
        E = -u * (xe[None, :, None] + 1) / 2
        weight = u * we[None, :, None] / 2
    val = weight * (wt * t_max / 2) * trans(E, t, u, jun)
    return PREF * val.sum(axis=(1, 2))


def analyse(J, window=0.2):
    """G(0), linear and quadratic coefficients, V_min, and G as a function."""
    G = Chebyshev.interpolate(J, 14, domain=[-window, window]).deriv()
    dG = G.deriv()
    g0 = G(0.0)
    vmin = brentq(dG, -0.95 * window, 0.95 * window)
    return g0, dG(0.0) / g0, dG.deriv()(0.0) / (2 * g0), vmin, G


def invert(g0, quadratic, vmin, corrected=True):
    """Conductance data -> S, phi, d, Delta."""
    c = np.sqrt(8 * quadratic)
    on = 1.0 if corrected else 0.0
    S = brentq(lambda s: np.log(PREF / c * (1 + on / s)) - s - np.log(g0),
               0.5, 200)
    phi = S / (2 * c)
    d = 2 * c * np.sqrt(phi) / k_factor(1.0)
    return S, phi, d, 1.5 * (S + 3 * on) * vmin


# Example
phi1, phi2, d = 1.7, 2.3, 2.5
jun = (phi1, phi2, d)
phi, Delta = (phi1 + phi2) / 2, phi2 - phi1
K = k_factor(d)
S = K * np.sqrt(phi)
A = 2 * K / 3
c = K / (2 * np.sqrt(phi))
g0, lin, qua, vmin, G = analyse(lambda u: current(u, jun))

# Test: Taylor coefficients from the midpoint-energy expansion, finite Delta


def closed_action(t, tilt):
    hi, lo = phi + t + tilt / 2, phi + t - tilt / 2
    return 2 * K / 3 * (hi**1.5 - lo**1.5) / tilt


def P_scaled(tilts):
    return np.array([quad(lambda t: np.exp(S - closed_action(t, x)), 0, 9,
                          epsabs=1e-13, epsrel=1e-12, limit=200)[0]
                     for x in np.atleast_1d(tilts)])


P = Chebyshev.interpolate(P_scaled, 10, domain=[Delta - 0.3, Delta + 0.3])
P0, P1, P2 = P(Delta), P.deriv()(Delta), P.deriv(2)(Delta)
slope = K * (np.sqrt(phi2) - np.sqrt(phi1)) / Delta
D_eps = slope * np.exp(S - closed_action(0.0, Delta))
assert abs(g0 / (PREF * P0 * np.exp(-S)) - 1) < 1e-7
assert abs(lin / (-2 * P1 / P0) - 1) < 1e-5
assert abs(qua / (3 * (P2 / 2 + D_eps / 24) / P0) - 1) < 1e-5

# Test: closed forms at first order in the asymmetry
small = 0.01
near = (phi - small / 2, phi + small / 2, d)
s0, sl, sq, sv, _ = analyse(lambda u: current(u, near))
R = np.exp(-S) / expn(2, S)
assert abs(s0 / (PREF * 2 * (S + 1) * np.exp(-S) / K**2) - 1) < 1e-4
assert abs(sq / (c**2 / 8 * (1 + 1 / R) / (1 + 1 / S)) - 1) < 1e-4
assert abs(sv / (2 * small / 3 / (1 + R)) - 1) < 1e-3

# Test: thick-barrier limit of the parabola and its first correction
thick = 20.0
Kt = k_factor(thick)
St, At = Kt * np.sqrt(phi), 2 * Kt / 3
far = (phi - small, phi + small, thick)
_, tl, tq, tv, _ = analyse(lambda u: current(u, far), 0.025)
assert abs(tl / (-At * 2 * small / (16 * phi**1.5)) - 1) < 4 / St
assert abs(tq / (9 * At**2 / (128 * phi)) - 1) < 1e-3
ratio_thick = tv / (2 * 2 * small / (3 * St))
assert abs(St * (1 - ratio_thick) - 3) < 0.15

# Test: inversion of synthetic data
lead = invert(g0, qua, vmin, corrected=False)
corr = invert(g0, qua, vmin)
assert abs(corr[3] / Delta - 1) < 0.04
assert abs(corr[3] - Delta) < abs(lead[3] - Delta)
assert abs(corr[1] / phi - 1) < 0.03 and abs(corr[2] / d - 1) < 0.03

# Test: image energy against the explicit sum over images
n = np.arange(1, 200001)
zt = 0.3
series = 1 / (2 * zt) + np.sum(n / (n**2 - zt**2) - 1 / n)
unit = sc.e / (8 * np.pi * sc.epsilon_0 * EPS * d * 1e-9)
assert abs(image_energy(zt, d) + unit * series) < 1e-8

# Test: wave matching against WKB with interface factors
same = (5.0, 5.0)
one = np.zeros((1, 1, 1))
exact_T = abrupt(same)(one, one, one, jun).item()
match_T = interface_wkb(same)(one, one, one, jun).item()
assert abs(exact_T / match_T - 1) < 0.05
sharp = analyse(lambda u: current(u, jun, abrupt(same)))
matched = analyse(lambda u: current(u, jun, interface_wkb(same)))
assert abs(sharp[3] - matched[3]) < 0.25 * abs(sharp[3] - vmin)

# Neglected effects, one at a time
kB = sc.k / sc.e
spread = 0.1
xh, wh = np.polynomial.hermite.hermgauss(7)


def rough_current(u):
    return sum(w / np.sqrt(np.pi)
               * current(u, (phi1, phi2, d + np.sqrt(2) * spread * x))
               for x, w in zip(xh, wh))


level = (phi, phi, d)
unequal = (5.0, 10.0)
cases = [
    ("baseline WKB, 0 K", (g0, lin, qua, vmin, G)),
    ("300 K", analyse(lambda u: current(u, jun, kT=300 * kB))),
    ("358 K", analyse(lambda u: current(u, jun, kT=358 * kB))),
    ("thickness spread", analyse(rough_current)),
    ("image force", analyse(lambda u: current(u, jun, wkb_image))),
    ("abrupt interfaces", sharp),
    ("abrupt, unequal EF, Delta=0",
     analyse(lambda u: current(u, level, abrupt(unequal)))),
    ("two-band Franz", analyse(lambda u: current(u, jun, franz))),
]

print(f"barrier heights phi1, phi2 = {phi1:.2f}, {phi2:.2f} eV")
print(f"mean phi = {phi:.2f} eV, asymmetry Delta = {Delta:.2f} eV")
print(f"thickness = {d:.2f} nm, barrier mass = {MASS:.2f} m_e")
print(f"K = {K:.3f} eV^-1/2, A = {A:.3f} eV^-1/2")
print(f"action S = {S:.3f}, decay rate c = {c:.3f} eV^-1")
print(f"current prefactor C = {PREF:.4e} A cm^-2 eV^-2")
print(f"R = exp(-S)/E2(S) = {R:.3f}")
print(f"G(0) from full current = {g0:.4e} S/cm2")
lead_lin = -A * Delta / (16 * phi**1.5)
lead_qua = 9 * A**2 / (128 * phi)
print(f"linear coefficient: full {lin:.4f}, leading {lead_lin:.4f} 1/V")
print(f"quadratic coefficient: full {qua:.4f}, leading {lead_qua:.4f} 1/V2")
print(f"V_min: full {1e3*vmin:.2f} mV")
print(f"V_min: leading formula {1e3*2*Delta/(3*S):.2f} mV")
print(f"V_min: S+3 formula {1e3*2*Delta/(3*(S+3)):.2f} mV")
for v in (-0.2, -0.1, 0.1, 0.2):
    par = 1 + lead_lin * v + lead_qua * v**2
    print(f"G/G(0) at {v:+.1f} V: full {G(v)/g0:.4f}, parabola {par:.4f}")
for name, r in (("leading", lead), ("corrected", corr)):
    print(f"{name} inversion: S = {r[0]:.3f}, phi = {r[1]:.3f} eV,")
    print(f"   d = {r[2]:.3f} nm, Delta = {r[3]:.3f} eV")
print(f"thick-barrier test: d = {thick:.0f} nm, S = {St:.1f}, "
      f"S(1-ratio) = {St*(1-ratio_thick):.3f}")
print(f"interface test: T exact/matched = {exact_T/match_T:.4f}")
print(f"V_min WKB with interface factors = {1e3*matched[3]:.2f} mV")
print(f"inputs: spread {spread:.2f} nm rms, permittivity {EPS:.1f}, "
      f"gap {GAP:.1f} eV")
print(f"electrode EF: equal {same[0]:.0f}, {same[1]:.0f} eV; "
      f"unequal {unequal[0]:.0f}, {unequal[1]:.0f} eV")
print(f"image energy at mid-barrier = {image_energy(0.5, d):.3f} eV")
print(f"largest field, at -0.2 V = {10*(Delta+0.2)/d:.2f} MV/cm")
print("Corrected inversion applied to each current:")
print("case: G(0) S/cm2 | quadratic 1/V2 | V_min mV | phi eV | d nm | Delta eV")
for name, r in cases:
    q = invert(r[0], r[2], r[3])
    print(f"{name}: {r[0]:.3e} | {r[2]:.3f} | {1e3*r[3]:.2f} | "
          f"{q[1]:.3f} | {q[2]:.3f} | {q[3]:.3f}")
print("OK")
```

It prints:

```
barrier heights phi1, phi2 = 1.70, 2.30 eV
mean phi = 2.00 eV, asymmetry Delta = 0.60 eV
thickness = 2.50 nm, barrier mass = 0.40 m_e
K = 16.201 eV^-1/2, A = 10.801 eV^-1/2
action S = 22.912, decay rate c = 5.728 eV^-1
current prefactor C = 6.4732e+09 A cm^-2 eV^-2
R = exp(-S)/E2(S) = 24.837
G(0) from full current = 1.3478e-01 S/cm2
linear coefficient: full -0.1275, leading -0.1432 1/V
quadratic coefficient: full 4.1186, leading 4.1011 1/V2
V_min: full 15.52 mV
V_min: leading formula 17.46 mV
V_min: S+3 formula 15.44 mV
G/G(0) at -0.2 V: full 1.1998, parabola 1.1927
G/G(0) at -0.1 V: full 1.0548, parabola 1.0553
G/G(0) at +0.1 V: full 1.0283, parabola 1.0267
G/G(0) at +0.2 V: full 1.1413, parabola 1.1354
leading inversion: S = 22.848, phi = 1.990 eV,
   d = 2.499 nm, Delta = 0.532 eV
corrected inversion: S = 22.890, phi = 1.994 eV,
   d = 2.502 nm, Delta = 0.603 eV
thick-barrier test: d = 20 nm, S = 183.3, S(1-ratio) = 2.941
interface test: T exact/matched = 1.0005
V_min WKB with interface factors = 10.35 mV
inputs: spread 0.10 nm rms, permittivity 3.0, gap 6.5 eV
electrode EF: equal 5, 5 eV; unequal 5, 10 eV
image energy at mid-barrier = -0.133 eV
largest field, at -0.2 V = 3.20 MV/cm
Corrected inversion applied to each current:
case: G(0) S/cm2 | quadratic 1/V2 | V_min mV | phi eV | d nm | Delta eV
baseline WKB, 0 K: 1.348e-01 | 4.119 | 15.52 | 1.994 | 2.502 | 0.603
300 K: 1.396e-01 | 4.147 | 15.57 | 1.984 | 2.504 | 0.604
358 K: 1.417e-01 | 4.160 | 15.59 | 1.979 | 2.505 | 0.604
thickness spread: 2.135e-01 | 3.814 | 16.04 | 2.034 | 2.431 | 0.613
image force: 2.616e+00 | 4.846 | 15.99 | 1.594 | 2.426 | 0.548
abrupt interfaces: 5.342e-01 | 4.047 | 10.77 | 1.891 | 2.415 | 0.396
abrupt, unequal EF, Delta=0: 5.044e-01 | 3.901 | 11.75 | 1.933 | 2.397 | 0.433
two-band Franz: 5.389e+00 | 1.412 | 84.45 | 2.938 | 1.778 | 2.881
OK
```
